# Does fast polar-phonon emission guarantee a steady state in two dimensions?: a program that tests the result

```python
# RESULT UNDER TEST: a strictly 2D electron in a parabolic band, coupled to polar
# phonons by |M(q)|^2 = A/q, loses energy at a rate that falls as log(E)/sqrt(E).
# Its friction force is bounded, so a large field gives runaway; at any smaller
# nonzero field the stationary energy distribution cannot be normalized.
# Symbols (Hartree atomic units inside): mass = band mass, omega = phonon energy,
# nq = phonon occupation, A = coupling, k = momentum, a = nonparabolicity in
# E(1+aE) = k^2/(2 mass), force = charge times field, f_inf = friction at E -> inf.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.special import ellipk, ellipe, ellipj

pc = c.physical_constants
HA = pc['Hartree energy in eV'][0]
PS = 1e-12 / pc['atomic unit of time'][0]
KVCM = 1e5 / pc['atomic unit of electric field'][0]
BOHR = pc['Bohr radius'][0]
VEL = pc['atomic unit of velocity'][0] * 100          # cm/s
rng = np.random.default_rng(7)

mass, eps_inf, eps_0, kelvin = 0.07, 11.0, 13.0, 300.0
omega = 0.036 / HA
temp = c.k * kelvin / c.e / HA
kappa = 1 / eps_inf - 1 / eps_0
nq = 1 / np.expm1(omega / temp)
A = np.pi * omega * kappa
a_kane = 0.6 * HA                                     # 0.6 per eV
f_inf = 2 * A * mass * (2 * nq + 1) / np.pi


def band_energy(k, a=0.0):
    g = k**2 / (2 * mass)
    return 2 * g / (1 + np.sqrt(1 + 4 * a * g))


def band_momentum(e, a=0.0):
    return np.sqrt(2 * mass * e * (1 + a * e))


def channel(e, k, sign, a=0.0):
    """Rate and final momentum; sign -1 is emission, +1 is absorption."""
    final = e + sign * omega
    allowed = final > 0
    final = np.where(allowed, final, 0.0)
    kf = band_momentum(final, a)
    big, small = np.maximum(k, kf), np.minimum(k, kf)
    occ = nq + (sign < 0)
    rate = 2 * A * mass * (1 + 2 * a * final) * ellipk((small / big)**2)
    return allowed * occ * rate / (np.pi * big), kf


def loss_power(e):
    k = band_momentum(e)
    return omega * (channel(e, k, -1)[0] - channel(e, k, 1)[0])


def friction(e, n_em=nq + 1, n_ab=nq):
    """Mean rate of momentum loss along the initial momentum."""
    k, total = band_momentum(e), 0.0
    for sign, occ in ((-1, n_em), (1, n_ab)):
        final = e + sign * omega
        ok = final > 0
        kf = band_momentum(np.where(ok, final, 0.0))
        par = 4 * k * kf / (k + kf)**2
        int_q = 4 * (k + kf) * ellipe(par)
        int_inv = 4 / (k + kf) * ellipk(par)
        part = (int_q - sign * 2 * mass * omega * int_inv) / (2 * k)
        total = total + ok * occ * A * mass / (2 * np.pi) * part
    return total


# --- coupling: integrate the bulk coupling over the perpendicular wavenumber
q_test = 0.01
bulk = quad(lambda t: 2 * np.pi * omega * kappa / (1 + t * t) / q_test,
            -np.inf, np.inf)[0] / (2 * np.pi)
assert abs(bulk / (A / q_test) - 1) < 1e-7

# --- rate and friction: brute-force golden-rule sum with a narrow Gaussian delta
e_test = 5 * omega
k_test = band_momentum(e_test)
axis = np.linspace(-1.15 * k_test, 1.15 * k_test, 1800)
px, py = axis[:, None], axis[None, :]
width = 0.03 * omega
delta = np.exp(-0.5 * (((px**2 + py**2) / (2 * mass) - e_test + omega) / width)**2)
delta /= width * np.sqrt(2 * np.pi)
weight = A / np.hypot(k_test - px, py) * delta * (axis[1] - axis[0])**2 / (2 * np.pi)
sum_rate = weight.sum()
sum_friction = (weight * (k_test - px)).sum()
formula_rate = channel(e_test, k_test, -1)[0] / (nq + 1)
formula_friction = friction(e_test, 1.0, 0.0)
# tolerance: smearing error is of order (width/omega)^2
assert abs(sum_rate / formula_rate - 1) < 3e-3
assert abs(sum_friction / formula_friction - 1) < 3e-3
del delta, weight

# --- asymptotic loss, its monotonic fall, and the bounded friction
def loss_asymptote(e):
    return omega * A * mass * np.log(16 * e / omega) / (np.pi * band_momentum(e))


ratio_asym = loss_power(1e4 * omega) / loss_asymptote(1e4 * omega)
assert abs(ratio_asym - 1) < 2e-3
grid = omega * np.geomspace(1 + 1e-9, 1e4, 4000)
assert np.all(np.diff(loss_power(grid)) < 0)
low_grid = omega * np.linspace(1e-3, 1 - 1e-6, 500)
g_all = friction(grid)
g_max = g_all.max()
assert np.argmax(g_all) == 0 and friction(low_grid).max() < g_max
assert abs(g_all[-1] / f_inf - 1) < 2e-3

# --- a monolayer's own LO mode, coupling C/(1+rq)^2: loss without the logarithm
rk = 1e4
own = 2 * quad(lambda s: np.exp(s) / (1 + 2 * rk * np.sin(np.exp(s) / 2))**2,
               np.log(1e-9), np.log(np.pi), limit=300)[0]
assert abs(own / (2 / rk) - 1) < 0.01

# --- tail of the zero-flux energy distribution
def tail_exponent(force, e0, phonon_diffusion=True):
    def integrand(s):
        e = np.exp(s)
        k = band_momentum(e)
        d = force**2 * k * e / (mass * f_inf)
        if phonon_diffusion:
            d += 0.5 * omega**2 * (channel(e, k, -1)[0] + channel(e, k, 1)[0])
        return e * loss_power(e) / d
    return quad(integrand, np.log(e0), np.log(1e6 * omega), limit=200)[0]


e0 = 50 * omega
closed = (omega * f_inf**2 / (4 * (2 * nq + 1) * (0.1 * f_inf)**2)
          * (np.log(16 * e0 / omega) + 1) / e0)
assert abs(tail_exponent(0.1 * f_inf, e0, False) / closed - 1) < 0.03


def crossing_energy(force):
    e = 100 * omega
    for _ in range(200):
        e = omega * (f_inf / force)**2 * np.log(16 * e / omega) / (6 * (2 * nq + 1))
    return e


# --- ensemble Monte Carlo with exact free flights and null collisions
bound_grid = np.concatenate((low_grid, omega * np.geomspace(1 + 1e-9, 1000, 3000)))
gamma0 = 1.05 * max(
    (channel(bound_grid, band_momentum(bound_grid, a), -1, a)[0]
     + channel(bound_grid, band_momentum(bound_grid, a), 1, a)[0]).max()
    for a in (0.0, a_kane))


def propagate(kx, ky, force, duration, a=0.0):
    left = np.full(kx.size, float(duration))
    while True:
        idx = np.flatnonzero(left > 0)
        if idx.size == 0:
            return
        fly = rng.exponential(1 / gamma0, idx.size)
        event = fly < left[idx]
        kx[idx] += force * np.minimum(fly, left[idx])
        left[idx] = np.where(event, left[idx] - fly, 0.0)
        hit = idx[event]
        if hit.size == 0:
            continue
        k = np.hypot(kx[hit], ky[hit])
        e = band_energy(k, a)
        em, k_em = channel(e, k, -1, a)
        ab, k_ab = channel(e, k, 1, a)
        assert (em + ab).max() <= gamma0
        r = rng.random(hit.size) * gamma0
        real = r < em + ab
        kf = np.where(r < em, k_em, k_ab)[real]
        k, hit = k[real], hit[real]
        if hit.size == 0:
            continue
        par = np.minimum(4 * k * kf / (k + kf)**2, 1 - 1e-12)
        sn, cn, _, _ = ellipj(rng.uniform(-1, 1, k.size) * ellipk(par), par)
        cos, sin = 2 * sn**2 - 1, 2 * sn * cn
        x, y = kx[hit].copy(), ky[hit].copy()
        kx[hit] = kf / k * (x * cos - y * sin)
        ky[hit] = kf / k * (x * sin + y * cos)


def thermal(n):
    return rng.normal(0, np.sqrt(mass * temp), (2, n))


def shell(n, e):
    angle = rng.uniform(0, 2 * np.pi, n)
    return band_momentum(e) * np.array([np.cos(angle), np.sin(angle)])


def mean_energy(kx, ky, a=0.0):
    return band_energy(np.hypot(kx, ky), a).mean()


# detailed balance: no field leaves a thermal ensemble thermal
kx, ky = thermal(15000)
propagate(kx, ky, 0.0, 2 * PS)
zero_field = mean_energy(kx, ky) / temp
assert abs(zero_field - 1) < 0.04                     # statistical error about 1 %

# momentum balance and unstoppable growth above the largest friction force
strong = 1.3 * g_max
kx, ky = thermal(8000)
propagate(kx, ky, strong, 1 * PS)
start, drag = kx.mean(), []
for step in range(11):
    k = np.hypot(kx, ky)
    drag.append((friction(band_energy(k)) * kx / k).mean())
    if step < 10:
        propagate(kx, ky, strong, 0.2 * PS)
growth = (kx.mean() - start) / (2 * PS)
mean_drag = (sum(drag) - 0.5 * (drag[0] + drag[-1])) / 10
assert abs(growth / (strong - mean_drag) - 1) < 0.04
assert growth > strong - g_max

# diffusive heating, and the change from cooling to heating across the crossing
weak = 0.1 * f_inf
e_cross = crossing_energy(weak)
changes = []
for factor, number in ((0.5, 8000), (3.0, 30000)):
    kx, ky = shell(number, factor * e_cross)
    tau = band_momentum(factor * e_cross) / f_inf
    propagate(kx, ky, weak, 3 * tau)
    begin, power, theory = mean_energy(kx, ky), [], []
    for _ in range(10):
        propagate(kx, ky, weak, 0.5 * tau)
        power.append(weak * kx.mean() / mass)
        theory.append(1.5 * weak**2 * np.hypot(kx, ky).mean() / (mass * f_inf))
    changes.append(mean_energy(kx, ky) / begin - 1)
heating_ratio = np.mean(power) / np.mean(theory)
assert changes[0] < 0 < changes[1]
# tolerance: sampling noise near 2 %, delay of the drift behind the heating near 3 %
assert abs(heating_ratio - 1) < 0.10

# worked example at four fields
fields, table = (2, 4, 6, 8), {}
for field in fields:
    kx, ky = thermal(12000)
    row = []
    for wait in (2, 2, 4):
        propagate(kx, ky, field * KVCM, wait * PS)
        row.append(mean_energy(kx, ky) * HA)
    above = np.mean(band_energy(np.hypot(kx, ky)) * HA > 0.3)
    table[field] = row + [above, kx.mean() / mass * VEL]
assert abs(table[2][2] / table[2][1] - 1) < 0.06
assert table[8][2] > 1.5 * table[8][1]

# the same field in a nonparabolic band: a steady state returns
kx, ky = thermal(2500)
propagate(kx, ky, 8 * KVCM, 40 * PS, a_kane)
blocks = []
for _ in range(2):
    samples = []
    for _ in range(5):
        propagate(kx, ky, 8 * KVCM, 5 * PS, a_kane)
        samples.append(mean_energy(kx, ky, a_kane) * HA)
    blocks.append(np.mean(samples))
assert abs(blocks[1] / blocks[0] - 1) < 0.15          # noise of a broad distribution

# --- sizes of neglected effects
well = 8e-9 / BOHR


def form_factor(u):
    p2 = 4 * np.pi**2
    return (3 * u + 2 * p2 / u - 2 * p2**2 * (-np.expm1(-u)) / (u**2 * (p2 + u**2))) / (p2 + u**2)


z = (np.arange(1000) + 0.5) / 1000
rho = 2 * np.sin(np.pi * z)**2 / 1000
direct = rho @ np.exp(-3.0 * np.abs(z[:, None] - z[None, :])) @ rho
assert abs(direct / form_factor(3.0) - 1) < 1e-4


def angular(e, finite):
    """Net loss power and friction by direct sum over scattering angle."""
    phi = (np.arange(4000) + 0.5) * np.pi / 4000
    k, power, drag_force = band_momentum(e), 0.0, 0.0
    for sign, occ in ((-1, nq + 1), (1, nq)):
        if e + sign * omega <= 0:
            continue
        kf = band_momentum(e + sign * omega)
        q = np.sqrt(k * k + kf * kf - 2 * k * kf * np.cos(phi))
        w = occ * A * mass / q * (form_factor(q * well) if finite else 1.0)
        power -= sign * omega * w.mean()
        drag_force += (w * (k - kf * np.cos(phi))).mean()
    return power, drag_force


e_mid = 0.1 / HA
assert abs(angular(e_mid, False)[0] / loss_power(e_mid) - 1) < 1e-5
assert abs(angular(e_mid, False)[1] / friction(e_mid) - 1) < 1e-5
width_loss = angular(e_mid, True)[0] / loss_power(e_mid)
scan = omega * np.concatenate((np.linspace(0.05, 0.999, 40), np.geomspace(1 + 1e-6, 100, 200)))
width_gmax = max(angular(e, True)[1] for e in scan)
subband = 3 * np.pi**2 / (2 * mass * well**2)
deform, m_sat, valleys, density_mass, w_iv = 5e10 * c.e, 0.3 * c.m_e, 4, 5300.0, 0.03 * c.e / c.hbar
n_iv = 1 / np.expm1(c.hbar * w_iv / (c.k * kelvin))
rate_iv = (deform**2 * m_sat * valleys * 1.5 / 8e-9 * (2 * n_iv + 1)
           / (2 * density_mass * w_iv * c.hbar**2)) * 1e-12
sheet = 1e15 * BOHR**2                                # 1e11 per cm^2
fermi = np.pi * sheet / mass
k_mid = band_momentum(e_mid)
emission = channel(e_mid, k_mid, -1)[0]
screen = 2 * np.pi * sheet / (eps_0 * temp) / (k_mid - band_momentum(e_mid - omega))
hot = sheet * loss_power(e_mid) / omega * 5 * PS / ((2 * k_mid)**2 / (4 * np.pi))
gap = 1.4 / HA
zener = np.pi * np.sqrt(mass) * gap**1.5 / (2 * np.sqrt(2) * g_max)

print(f"Inputs: mass {mass} m_e, phonon {omega*HA*1e3:.0f} meV, T {kelvin:.0f} K")
print(f"Dielectric constants: high-frequency {eps_inf:.0f}, static {eps_0:.0f}")
print(f"Phonon occupation N: {nq:.3f}; kT: {temp*HA*1e3:.1f} meV")
print(f"Inverse-dielectric difference kappa: {kappa:.5f}")
print(f"Brute-force sum / formula: rate {sum_rate/formula_rate:.5f}, friction {sum_friction/formula_friction:.5f}")
print(f"Exact loss / log asymptote at E = 10000 omega: {ratio_asym:.5f}")
print(f"Emission time at 0.1 eV: {1/emission/PS:.3f} ps")
for ev in (0.037, 0.1, 0.3, 1.0):
    print(f"E = {ev:.3f} eV: net loss {loss_power(ev/HA)*HA*PS:.3f} eV/ps, friction {friction(ev/HA)/KVCM:.1f} kV/cm")
print(f"High-energy friction F_m: {f_inf/KVCM:.2f} kV/cm")
print(f"Largest friction G_max (at threshold): {g_max/KVCM:.2f} kV/cm")
print(f"Zero-field Monte Carlo mean energy / kT: {zero_field:.3f}")
print(f"Strong test field 1.3 G_max: {strong/KVCM:.1f} kV/cm")
print(f"  momentum growth, as a field: {growth/KVCM:.2f} kV/cm")
print(f"  field minus mean friction: {(strong-mean_drag)/KVCM:.2f} kV/cm")
print(f"  guaranteed minimum growth: {(strong-g_max)/KVCM:.2f} kV/cm")
print(f"Weak test field F_m/10: {weak/KVCM:.2f} kV/cm, crossing E* {e_cross*HA:.2f} eV")
print(f"  relative energy change from 3 to 8 relaxation times: start E*/2 {changes[0]:+.3f}, start 3E* {changes[1]:+.3f}")
print(f"  heating, Monte Carlo / diffusion formula (start 3E*): {heating_ratio:.3f}")
for field in fields:
    row = table[field]
    print(f"Field {field} kV/cm: E* {crossing_energy(field*KVCM)*HA:.3f} eV, tail exponent from 0.3 eV {tail_exponent(field*KVCM, 0.3/HA):.2f}")
    print(f"  mean energy at 2, 4, 8 ps: {row[0]:.4f}, {row[1]:.4f}, {row[2]:.4f} eV")
    print(f"  at 8 ps: fraction above 0.3 eV {row[3]:.4f}, drift velocity {row[4]:.2e} cm/s")
print(f"Nonparabolicity: {a_kane/HA:.1f} per eV; field 8 kV/cm")
print(f"  mean energy, 45-65 ps: {blocks[0]:.3f} eV; 70-90 ps: {blocks[1]:.3f} eV")
print(f"Well width: {well*BOHR*1e9:.0f} nm; loss at 0.1 eV / ideal loss: {width_loss:.3f}")
print(f"  largest friction in this well: {width_gmax/KVCM:.2f} kV/cm")
print(f"  next subband above the lowest (infinite barriers): {subband*HA:.3f} eV")
print(f"Satellite valleys (rough): potential {deform/c.e/100:.0e} eV/cm, mass {m_sat/c.m_e:.1f} m_e, number {valleys}")
print(f"  density {density_mass/1000:.1f} g/cm3, phonon {c.hbar*w_iv/c.e*1e3:.0f} meV, transfer rate with both emission and absorption open {rate_iv:.2f} per ps")
print(f"Level broadening from emission alone / phonon energy at 0.1 eV: {emission/omega:.3f}")
print(f"Sheet density: {sheet/BOHR**2/1e4:.1e} per cm2; Fermi energy {fermi*HA*1e3:.2f} meV")
print(f"Screening / smallest emitted wavenumber at 0.1 eV: {screen:.2f}")
print(f"Hot-phonon extra occupation (5 ps lifetime, rough): {hot:.2f}")
print(f"Gap (rough): {gap*HA:.1f} eV; tunnelling exponent at G_max: {zener:.0f}")
print("PASS")
```

Output:

```
Inputs: mass 0.07 m_e, phonon 36 meV, T 300 K
Dielectric constants: high-frequency 11, static 13
Phonon occupation N: 0.331; kT: 25.9 meV
Inverse-dielectric difference kappa: 0.01399
Brute-force sum / formula: rate 1.00010, friction 0.99998
Exact loss / log asymptote at E = 10000 omega: 1.00003
Emission time at 0.1 eV: 0.080 ps
E = 0.037 eV: net loss 0.466 eV/ps, friction 30.3 kV/cm
E = 0.100 eV: net loss 0.349 eV/ps, friction 26.0 kV/cm
E = 0.300 eV: net loss 0.247 eV/ps, friction 23.8 kV/cm
E = 1.000 eV: net loss 0.166 eV/ps, friction 22.7 kV/cm
High-energy friction F_m: 22.13 kV/cm
Largest friction G_max (at threshold): 30.48 kV/cm
Zero-field Monte Carlo mean energy / kT: 0.995
Strong test field 1.3 G_max: 39.6 kV/cm
  momentum growth, as a field: 23.52 kV/cm
  field minus mean friction: 23.44 kV/cm
  guaranteed minimum growth: 9.14 kV/cm
Weak test field F_m/10: 2.21 kV/cm, crossing E* 2.54 eV
  relative energy change from 3 to 8 relaxation times: start E*/2 -0.206, start 3E* +0.085
  heating, Monte Carlo / diffusion formula (start 3E*): 0.964
Field 2 kV/cm: E* 3.211 eV, tail exponent from 0.3 eV 10.34
  mean energy at 2, 4, 8 ps: 0.0289, 0.0292, 0.0292 eV
  at 8 ps: fraction above 0.3 eV 0.0003, drift velocity 7.54e+06 cm/s
Field 4 kV/cm: E* 0.621 eV, tail exponent from 0.3 eV 3.06
  mean energy at 2, 4, 8 ps: 0.0411, 0.0466, 0.0572 eV
  at 8 ps: fraction above 0.3 eV 0.0224, drift velocity 1.50e+07 cm/s
Field 6 kV/cm: E* 0.227 eV, tail exponent from 0.3 eV 1.42
  mean energy at 2, 4, 8 ps: 0.0902, 0.1737, 0.5061 eV
  at 8 ps: fraction above 0.3 eV 0.2014, drift velocity 3.70e+07 cm/s
Field 8 kV/cm: E* 0.107 eV, tail exponent from 0.3 eV 0.81
  mean energy at 2, 4, 8 ps: 0.2421, 0.7474, 2.9547 eV
  at 8 ps: fraction above 0.3 eV 0.5500, drift velocity 1.13e+08 cm/s
Nonparabolicity: 0.6 per eV; field 8 kV/cm
  mean energy, 45-65 ps: 0.278 eV; 70-90 ps: 0.271 eV
Well width: 8 nm; loss at 0.1 eV / ideal loss: 0.659
  largest friction in this well: 20.03 kV/cm
  next subband above the lowest (infinite barriers): 0.252 eV
Satellite valleys (rough): potential 5e+08 eV/cm, mass 0.3 m_e, number 4
  density 5.3 g/cm3, phonon 30 meV, transfer rate with both emission and absorption open 4.68 per ps
Level broadening from emission alone / phonon energy at 0.1 eV: 0.229
Sheet density: 1.0e+11 per cm2; Fermi energy 3.42 meV
Screening / smallest emitted wavenumber at 0.1 eV: 0.31
Hot-phonon extra occupation (5 ps lifetime, rough): 0.83
Gap (rough): 1.4 eV; tunnelling exponent at G_max: 579
PASS
```
